# Two-Bessel Shape Functions with Unit Multipole Moment for Pseudized Augmentation Charges: verification in Python

```python
"""Two-Bessel shape function for pseudized augmentation charges.

Result under test: g_L(r) = a1 j_L(k1 r) + a2 j_L(k2 r) for r < rc, zero outside,
has g = g' = g'' = 0 at rc and the unit moment  int g_L r^(L+2) dr = 1  when
x_i = k_i rc are two different zeros of j_L and the amplitudes are
  a1 =  x1 x2^2 / [(x2^2 - x1^2) j_{L+1}(x1) rc^(L+3)]
  a2 = -x1^2 x2 / [(x2^2 - x1^2) j_{L+1}(x2) rc^(L+3)].
L: angular momentum, rc: cutoff radius, k_i: wave numbers, a_i: amplitudes,
G: wave number of the Fourier-Bessel transform. Lengths in angstrom, energies in eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import spherical_jn

mp.mp.dps = 30
rc = 0.8
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10          # eV angstrom
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e20        # eV angstrom^2
bohr = const.physical_constants["Bohr radius"][0] * 1e10          # angstrom


def jl(L, x):
    """Spherical Bessel function in high precision, x > 0."""
    return mp.sqrt(mp.pi / (2 * x)) * mp.besselj(L + mp.mpf(1) / 2, x)


def bessel_zeros(L):
    return [mp.besseljzero(L + mp.mpf(1) / 2, m) for m in (1, 2)]


def amplitudes(L, radius):
    """Closed-form amplitudes for the two lowest zeros."""
    x1, x2 = bessel_zeros(L)
    common = (x2**2 - x1**2) * mp.mpf(radius)**(L + 3)
    return (x1 * x2**2 / (common * jl(L + 1, x1)),
            -x1**2 * x2 / (common * jl(L + 1, x2)))


nodes, weights = np.polynomial.legendre.leggauss(300)


def gauss(lo, hi):
    return 0.5 * (hi - lo) * nodes + 0.5 * (hi + lo), 0.5 * (hi - lo) * weights


def make_shape(L):
    k = [float(x) / rc for x in bessel_zeros(L)]
    a = [float(v) for v in amplitudes(L, rc)]
    return k, a, lambda r: sum(ai * spherical_jn(L, ki * r) for ai, ki in zip(a, k))


def radial_potential(density, L, r):
    """Radial Coulomb potential per unit e^2 of density(r) Y_LM, confined to rc."""
    p, w = gauss(0.0, min(r, rc))
    value = np.sum(w * density(p) * p**(L + 2)) / r**(L + 1)
    if r < rc:
        p, w = gauss(r, rc)
        value += r**L * np.sum(w * density(p) * p**(1.0 - L))
    return 4 * np.pi / (2 * L + 1) * value


def transform(density, L, G):
    p, w = gauss(0.0, rc)
    return spherical_jn(L, np.outer(G, p)) @ (w * p**2 * density(p))


# Amplitudes, edge derivatives, positivity, transform and potential for several L
R = mp.mpf(rc)
for L in range(5):
    x = bessel_zeros(L)
    a_closed = amplitudes(L, rc)
    # amplitudes from the definition: numerical slopes and numerical moments
    slope = [mp.diff(lambda r, xi=xi: jl(L, xi * r / R), R) for xi in x]
    moment = [mp.quad(lambda r, xi=xi: r**(L + 2) * jl(L, xi * r / R), [0, R / 2, R])
              for xi in x]
    det = slope[0] * moment[1] - slope[1] * moment[0]
    a_solved = (-slope[1] / det, slope[0] / det)
    for u, v in zip(a_closed, a_solved):
        assert abs(u / v - 1) < 1e-10

    def g_mp(r):
        return sum(ai * jl(L, xi * r / R) for ai, xi in zip(a_closed, x))

    for order in range(3):
        assert abs(mp.diff(g_mp, R, order)) * R**(L + 3 + order) < 1e-10
    jump = -x[0]**2 * x[1]**2 / R**(L + 6)
    assert abs(mp.diff(g_mp, R, 3) / jump - 1) < 1e-8

    k, a, g = make_shape(L)
    r_grid = np.linspace(0.01, 0.99, 400) * rc
    assert np.all(g(r_grid) > 0)
    ratio = spherical_jn(L, k[1] * r_grid) / spherical_jn(L, k[0] * r_grid)
    assert np.all(np.diff(ratio) < 0)

    G = np.array([0.5, 3.1, 6.7, 13.3, 29.0, 61.0])
    closed = spherical_jn(L, G * rc) / (
        rc**L * (1 - G**2 / k[0]**2) * (1 - G**2 / k[1]**2))
    assert np.allclose(transform(g, L, G), closed, rtol=1e-7, atol=1e-12)

    for r in (0.15, 0.4, 0.7):
        inside = 4 * np.pi * sum(ai * spherical_jn(L, ki * r) / ki**2
                                 for ai, ki in zip(a, k))
        inside += 4 * np.pi * r**L / ((2 * L + 1) * rc**(2 * L + 1))
        assert abs(inside / radial_potential(g, L, r) - 1) < 1e-9

s = np.linspace(0.05, 0.95, 19)
g0_closed = 4 * np.pi * np.sin(np.pi * s) * (1 + np.cos(np.pi * s)) / (3 * s * rc**3)
assert np.allclose(make_shape(0)[2](s * rc), g0_closed, rtol=1e-9)


# Pairs with equal logarithmic derivative: value and slope vanish, curvature does not
def log_slope(L, x):
    return x * spherical_jn(L, x, derivative=True) / spherical_jn(L, x)


def matched_pair_curvature(L, fraction):
    """Edge curvature times rc^(L+5), unit moment, first x = fraction * lowest zero."""
    z1, z2 = [float(z) for z in bessel_zeros(L)]
    xa = fraction * z1
    xb = brentq(lambda x: log_slope(L, x) - log_slope(L, xa),
                z1 + 1e-8, z2 - 1e-8, xtol=1e-13)
    xa, xb = mp.mpf(xa), mp.mpf(xb)
    c = -jl(L, xa) / jl(L, xb)

    def trial(t):
        return jl(L, xa * t) + c * jl(L, xb * t)

    norm = mp.quad(lambda t: t**(L + 2) * trial(t), [0, 0.5, 1])
    assert abs(trial(mp.mpf(1)) / norm) < 1e-12
    assert abs(mp.diff(trial, 1) / norm) < 1e-8
    curvature = mp.diff(trial, 1, 2) / norm
    predicted = -(xa**2 * jl(L, xa) + c * xb**2 * jl(L, xb)) / norm
    assert abs(curvature / predicted - 1) < 1e-7
    return float(curvature)


for L in range(4):
    for fraction in (0.8, 0.9, 0.99):
        assert abs(matched_pair_curvature(L, fraction)) > 1.0

# Worked example: a compact L = 2 augmentation function and its pseudized partner
L, q = 2, 0.1
k, a, g = make_shape(L)
x1, x2 = [float(z) for z in bessel_zeros(L)]
p, w = gauss(0.0, rc)


def bare(r):
    return (r / rc)**L * (1 - (r / rc)**2)**12


scale = q / np.sum(w * p**(L + 2) * bare(p))


def hard(r):
    return scale * bare(r)


def soft(r):
    return q * g(r)


# exterior potential on the polar axis by direct integration of 1/|r - r'|
mu, wmu = np.polynomial.legendre.leggauss(120)
Y20 = np.sqrt(5 / (16 * np.pi)) * (3 * mu**2 - 1)
Y20_axis = np.sqrt(5 / (4 * np.pi))
z = 1.2
distance = np.sqrt(z**2 + p[:, None]**2 - 2 * z * p[:, None] * mu[None, :])
angular = 2 * np.pi * (1 / distance) @ (wmu * Y20)
outer = {}
for name, density in (("hard", hard), ("soft", soft)):
    outer[name] = np.sum(w * p**2 * density(p) * angular) / Y20_axis
    assert abs(outer[name] / (4 * np.pi * q / (5 * z**3)) - 1) < 1e-9

# Coulomb self-energy in real space and in reciprocal space, and its tail
cutoff = 1000.0
G_cut = np.sqrt(cutoff / kinetic)
energy, tail, inner = {}, {}, {}
for name, density in (("hard", hard), ("soft", soft)):
    potential = np.array([radial_potential(density, L, r) for r in p])
    energy[name] = 0.5 * np.sum(w * p**2 * density(p) * potential)
    Ga, wa = gauss(0.0, G_cut)
    Gb, wb = gauss(G_cut, 150.0)
    low = 4 * np.sum(wa * transform(density, L, Ga)**2)
    high = 4 * np.sum(wb * transform(density, L, Gb)**2)
    assert abs((low + high) / energy[name] - 1) < 1e-6
    tail[name] = high / energy[name]
    inner[name] = radial_potential(density, L, 0.4)
assert tail["soft"] < tail["hard"]
assert abs(inner["soft"] / inner["hard"] - 1) > 0.01

print("Zeros and scaled amplitudes A_i = a_i rc^(L+3), dimensionless")
for ell in range(4):
    za, zb = [float(v) for v in bessel_zeros(ell)]
    A1, A2 = [float(v) for v in amplitudes(ell, 1)]
    print(f"L={ell}: x1={za:.5f} x2={zb:.5f} A1={A1:.4f} A2={A2:.4f}")
print(f"Example: L = {L}, rc = {rc:.3f} angstrom = {rc / bohr:.4f} bohr")
print(f"moment q = {q:.3f} electron angstrom^2")
print(f"k1 = {k[0]:.4f} 1/angstrom, k2 = {k[1]:.4f} 1/angstrom")
print(f"j3(x1) = {spherical_jn(3, x1):.6f}, j3(x2) = {spherical_jn(3, x2):.6f}")
print(f"a1 = {a[0]:.4f} angstrom^-5 = {a[0] * bohr**5:.5f} bohr^-5")
print(f"a2 = {a[1]:.4f} angstrom^-5 = {a[1] * bohr**5:.5f} bohr^-5")
for i in range(2):
    edge_slope = a[i] * k[i] * spherical_jn(L, k[i] * rc, derivative=True)
    part = a[i] * np.sum(w * p**(L + 2) * spherical_jn(L, k[i] * p))
    print(f"term {i + 1}: slope at rc = {edge_slope:.3f} angstrom^-6")
    print(f"term {i + 1}: share of unit moment = {part:.5f}")
print(f"g2 at 0.4 angstrom = {g(0.4):.4f} angstrom^-5")
print(f"g2''' just inside rc = {-x1**2 * x2**2 / rc**8:.1f} angstrom^-8")
curv = matched_pair_curvature(2, 0.9) / rc**7
print(f"g'' at rc, matched pair with x = 0.9 x1: {curv:.1f} angstrom^-7")
print("Radial potential energy of an electron (factor of Y_2M), eV")
print(f"r = 0.4 angstrom: hard {coulomb * inner['hard']:.4f} eV")
print(f"r = 0.4 angstrom: pseudized {coulomb * inner['soft']:.4f} eV")
print(f"r = 1.2 angstrom: hard {coulomb * outer['hard']:.6f} eV")
print(f"r = 1.2 angstrom: pseudized {coulomb * outer['soft']:.6f} eV")
print(f"Coulomb self-energy, hard: {coulomb * energy['hard']:.4f} eV")
print(f"Coulomb self-energy, pseudized: {coulomb * energy['soft']:.4f} eV")
print(f"density cutoff {cutoff:.0f} eV: G = {G_cut:.4f} 1/angstrom")
print(f"self-energy share beyond cutoff, hard: {100 * tail['hard']:.4f} percent")
print(f"self-energy share beyond cutoff, pseudized: {100 * tail['soft']:.4f} percent")
print("every check passed")
```

Output:

```
Zeros and scaled amplitudes A_i = a_i rc^(L+3), dimensionless
L=0: x1=3.14159 x2=6.28319 A1=13.1595 A2=13.1595
L=1: x1=4.49341 x2=7.72525 A1=31.2608 A2=30.7689
L=2: x1=5.76346 x2=9.09501 A1=58.1763 A2=56.5410
L=3: x1=6.98793 x2=10.41712 A1=94.9462 A2=91.3762
Example: L = 2, rc = 0.800 angstrom = 1.5118 bohr
moment q = 0.100 electron angstrom^2
k1 = 7.2043 1/angstrom, k2 = 11.3688 1/angstrom
j3(x1) = 0.165547, j3(x2) = -0.107941
a1 = 177.5401 angstrom^-5 = 7.36719 bohr^-5
a2 = 172.5495 angstrom^-5 = 7.16010 bohr^-5
term 1: slope at rc = -211.745 angstrom^-6
term 1: share of unit moment = 1.67104
term 2: slope at rc = 211.745 angstrom^-6
term 2: share of unit moment = -0.67104
g2 at 0.4 angstrom = 87.9804 angstrom^-5
g2''' just inside rc = -16377.7 angstrom^-8
g'' at rc, matched pair with x = 0.9 x1: 787.6 angstrom^-7
Radial potential energy of an electron (factor of Y_2M), eV
r = 0.4 angstrom: hard 49.0677 eV
r = 0.4 angstrom: pseudized 24.9070 eV
r = 1.2 angstrom: hard 2.094344 eV
r = 1.2 angstrom: pseudized 2.094344 eV
Coulomb self-energy, hard: 28.4748 eV
Coulomb self-energy, pseudized: 5.0289 eV
density cutoff 1000 eV: G = 16.2009 1/angstrom
self-energy share beyond cutoff, hard: 3.7594 percent
self-energy share beyond cutoff, pseudized: 0.0079 percent
every check passed
```
